\section*{Second-order screening coefficients of Koopmans-compliant functionals and their RPA limit}

\section{The decision and the statement}

A Koopmans-compliant calculation needs one screening coefficient $\alpha_i$ for each orbital. It can be obtained from total energies, by changing the occupation of the orbital and letting the other electrons respond, or from one linear-response calculation at the unperturbed ground state. The second route is sound if the energy is close to quadratic in the occupation, and it requires a choice of kernel: $\alpha_i$ is a ratio, and the same interaction must enter above and below the line.

\paragraph{Setting.} Let $E[\rho]$ be a semilocal density functional with Hartree and exchange-correlation energy $E_{\rm Hxc}$. Densities are number densities, orbitals are real, and $n_i=\varphi_i^2$ lies in one spin channel. The bare interaction and the kernel are
\begin{equation}
v(\mathbf r,\mathbf r')=\frac{e^2}{4\pi\varepsilon_0|\mathbf r-\mathbf r'|},\qquad
f^{\sigma\sigma'}=\frac{\delta^2E_{\rm Hxc}}{\delta\rho_\sigma\,\delta\rho_{\sigma'}}=v+f_{\rm xc}^{\sigma\sigma'} .
\end{equation}
Products and brackets $\langle g|f|g'\rangle$ include integration over space and summation over spin. The assumptions are:
\begin{enumerate}
\item The reference is a Kohn--Sham ground state with integer occupations and a gap. It is stable: its energy rises to second order under every rotation between occupied and empty orbitals.
\item The normalized orbital $\varphi_i$ lies wholly in the occupied or wholly in the empty manifold. It may be canonical or localized.
\item $E_{\rm Hxc}$ can be expanded to second order in the density changes that occur.
\item Relaxation means rotation between the occupied and the empty manifold, not within either.
\end{enumerate}

\paragraph{Theorem.} For the Koopmans-integral (KI) functional, to second order in the occupation change,
\begin{equation}
\alpha_i=\frac{\langle n_i|\epsilon^{-1}f|n_i\rangle}{\langle n_i|f|n_i\rangle},\qquad \epsilon=1-f\chi_0, \label{main}
\end{equation}
where $\chi_0$ is the static Kohn--Sham response at the reference occupations and the denominator is nonzero. In the random-phase approximation (RPA), $f_{\rm xc}=0$ in numerator and denominator, and
\begin{equation}
\alpha_i^{\rm RPA}=\frac{\langle n_i|W|n_i\rangle}{\langle n_i|v|n_i\rangle},\qquad W=\epsilon^{-1}v,\qquad 0<\alpha_i^{\rm RPA}\le1. \label{rpa}
\end{equation}

This is a ratio of two orbital averages, not an average of $W(\mathbf r,\mathbf r')/v(\mathbf r,\mathbf r')$. The Hartree self-energy of the orbital is $\frac12\langle n_i|v|n_i\rangle$; the factor $\frac12$ cancels. With $f_{\rm xc}$ included, ``self-interaction'' here means the second-order interaction of $n_i$ with itself.

\section{Lemma 1: the coefficient is a ratio of curvatures}

Let $\rho_f$ be the density with $\varphi_i$ at occupation $f$ and all orbitals frozen. The KI correction replaces the curved dependence of the energy on $f$ by a straight line:
\begin{equation}
\Pi^{\rm u}(f)=-\big(E_{\rm Hxc}[\rho_f]-E_{\rm Hxc}[\rho_0]\big)+f\big(E_{\rm Hxc}[\rho_1]-E_{\rm Hxc}[\rho_0]\big).
\end{equation}
The kinetic and external energies are linear in $f$ for frozen orbitals, so adding them changes nothing. With $E^{\rm u}(f)$ the frozen-orbital total energy,
\begin{equation}
\Pi^{\rm u}(f)=(1-f)E^{\rm u}(0)+fE^{\rm u}(1)-E^{\rm u}(f).
\end{equation}
The relaxed energy $E^{\rm r}(f)$ defines $\Pi^{\rm r}(f)$ in the same way. The functional adds $\alpha_i\Pi^{\rm u}$, whereas the deviation to be removed is $\Pi^{\rm r}$; hence $\alpha_i=\Pi^{\rm r}/\Pi^{\rm u}$.

For a quadratic energy $E(f)=a+bf+\frac12\kappa f^2$,
\begin{align}
\Pi(f)&=(1-f)a+f\left(a+b+\tfrac12\kappa\right)-a-bf-\tfrac12\kappa f^2\nonumber\\
&=\tfrac12\kappa f(1-f). \label{pi}
\end{align}
The factor $f(1-f)$ is common to both corrections, so $\alpha_i=\kappa^{\rm r}/\kappa^{\rm u}$. At $f=0$ and $f=1$ both corrections vanish, but their slopes $(\frac12-f)\kappa$ do not, and the slopes have the same ratio.

The frozen curvature is immediate. With $x$ the change of occupation from its reference value, the density changes by $xn_i$, and the quadratic term of the energy is $\frac12x^2\langle n_i|f|n_i\rangle$. Therefore $\kappa^{\rm u}=\langle n_i|f|n_i\rangle$.

\section{Lemma 2: the relaxed curvature}

Let $j$ and $a$ label canonical occupied and empty orbitals of the same spin, with energies $\varepsilon_j<\varepsilon_a$. Sums over $aj$ include both spins. Let $P_0$ be the reference density matrix, $N=|\varphi_i\rangle\langle\varphi_i|$, and
\begin{equation}
P=e^K(P_0+xN)e^{-K},\qquad K=\sum_{aj}K_{aj}\big(|a\rangle\langle j|-|j\rangle\langle a|\big).
\end{equation}
The rotation is caused by $x$, so $K$ is of first order in $x$. To second order,
\begin{equation}
P-P_0=xN+[K,P_0]+x[K,N]+\tfrac12[K,[K,P_0]] .
\end{equation}
Since $P_0$ projects on the occupied orbitals,
\begin{equation}
[K,P_0]=\sum_{aj}K_{aj}\big(|a\rangle\langle j|+|j\rangle\langle a|\big),\qquad
\delta\rho=2\sum_{aj}K_{aj}\varphi_a\varphi_j ,
\end{equation}
where $\delta\rho$ is the first-order relaxation density, resolved by spin.

Let $h$ be the reference Kohn--Sham Hamiltonian. It does not couple the occupied to the empty manifold. The first-order energy of $P-P_0$ is its trace with $h$, term by term:
\begin{align}
{\rm tr}(h\,xN)&=xh_{ii},\qquad {\rm tr}(h[K,P_0])=0,\nonumber\\
{\rm tr}(h[K,N])&=\langle\varphi_i|hK-Kh|\varphi_i\rangle=0,\nonumber\\
\tfrac12{\rm tr}(h[K,[K,P_0]])&=\tfrac12{\rm tr}([h,K][K,P_0])
=\sum_{aj}(\varepsilon_a-\varepsilon_j)K_{aj}^2 .
\end{align}
The second line vanishes because $K$ moves $\varphi_i$ to the other manifold and $h$ does not bring it back. This holds for a localized $\varphi_i$ too. In the last line, $[h,K]$ has the form of $[K,P_0]$ with each term multiplied by $\varepsilon_a-\varepsilon_j$; the trace gives a factor 2, which cancels the $\frac12$.

The quadratic term of $E_{\rm Hxc}$ requires only the first-order density $xn_i+\delta\rho$. Thus
\begin{align}
E={}&E_0+xh_{ii}+\tfrac12x^2\langle n_i|f|n_i\rangle+L+Q,\nonumber\\
L={}&x\langle n_i|f|\delta\rho\rangle,\qquad
Q=\sum_{aj}(\varepsilon_a-\varepsilon_j)K_{aj}^2+\tfrac12\langle\delta\rho|f|\delta\rho\rangle. \label{energy}
\end{align}
Stability means that $Q>0$ for every nonzero $K$.

Define the induced potential $u=f(xn_i+\delta\rho)$. Setting the derivative with respect to $K_{aj}$ to zero gives
\begin{equation}
2(\varepsilon_a-\varepsilon_j)K_{aj}+2\langle\varphi_a|u|\varphi_j\rangle=0,\qquad
K_{aj}=-\frac{\langle\varphi_a|u|\varphi_j\rangle}{\varepsilon_a-\varepsilon_j}.
\end{equation}
Insertion in $\delta\rho$ gives $\delta\rho=\chi_0u$, with
\begin{equation}
\chi_0(\mathbf r,\mathbf r')=-2\sum_{aj}\frac{\varphi_a(\mathbf r)\varphi_j(\mathbf r)\varphi_a(\mathbf r')\varphi_j(\mathbf r')}{\varepsilon_a-\varepsilon_j}
\end{equation}
within each spin channel and no element between channels. The potential obeys
\begin{equation}
u=xfn_i+f\chi_0u,\qquad \epsilon u=xfn_i,\qquad u=x\epsilon^{-1}fn_i .
\end{equation}
The inverse exists in the response space: a solution of $\epsilon u=0$ would be a stationary point of $Q$, stability would force $K=0$, and then $\delta\rho=0$ and $u=f\delta\rho=0$.

At the minimum, $L$ is linear and $Q$ quadratic in $K$, so multiplying each stationarity condition by $K_{aj}$ and summing gives $L+2Q=0$. Hence $L+Q=\frac12L$, and
\begin{align}
E-E_0-xh_{ii}&=\tfrac12x\langle n_i|f|xn_i+\delta\rho\rangle
=\tfrac12x\langle n_i|u\rangle\nonumber\\
&=\tfrac12x^2\langle n_i|\epsilon^{-1}f|n_i\rangle .
\end{align}
Thus $\kappa^{\rm r}=\langle n_i|\epsilon^{-1}f|n_i\rangle$. Together with Lemma 1 this proves Eq.~\eqref{main}.

\paragraph{Remark on relaxation.} The full $\chi_0$ appears, including transitions that start from $\varphi_i$, because $\varphi_i$ may itself rotate into the other manifold. Rotations inside a manifold must be excluded for a localized orbital. Mixing $\varphi_i$ with another occupied orbital by a small angle $\theta$ changes the energy by a term proportional to $x\theta h_{ij}$. At $x=0$ such a rotation costs no energy, so the restoring term is also proportional to $x$. The angle would then not vanish with $x$, and the orbital would lose its identity.

\section{RPA, bounds and limits}

When $f_{\rm xc}=0$, $f=v$ in every spin block and $W=v+v\chi_0W=\epsilon^{-1}v$, with $\chi_0$ summed over both spins. This proves the ratio in Eq.~\eqref{rpa}. It is the second-order result for an energy whose exchange-correlation potential is held at its reference value, since such an energy has no exchange-correlation curvature.

For the bounds, write
\begin{equation}
W=v^{1/2}(1+A)^{-1}v^{1/2},\qquad A=-v^{1/2}\chi_0v^{1/2}.
\end{equation}
Each term of $\chi_0$ is negative or zero in any expectation value, so $A\ge0$ and $(1+A)^{-1}$ lies between 0 and 1. Hence $0<\langle n_i|W|n_i\rangle\le\langle n_i|v|n_i\rangle$. With $f_{\rm xc}$ present, $L+Q=-Q\le0$ still gives $\kappa^{\rm r}\le\kappa^{\rm u}$, and $\alpha_i\le1$ if $\kappa^{\rm u}>0$. A positive $\alpha_i$ is no longer guaranteed.

Two limits show what the coefficient measures. For weak response, one iteration of the equation for $W$ gives
\begin{equation}
\alpha_i^{\rm RPA}\simeq1+\frac{\langle n_i|v\chi_0v|n_i\rangle}{\langle n_i|v|n_i\rangle},
\end{equation}
and the second term is negative or zero. If instead the medium is described by one dielectric constant, $W=v/\varepsilon_{\rm r}$, every orbital has $\alpha_i=1/\varepsilon_{\rm r}$. In general $\alpha_i$ depends on the shape of $n_i$, which a hybrid functional with one global exchange fraction cannot follow.

The link with static $GW$ appears in the orbital energy. To second order, the KI correction shifts it by
\begin{equation}
\alpha_i\frac{d\Pi^{\rm u}}{df}=\left(\tfrac12-f\right)\kappa^{\rm r}
\ \longrightarrow\ \tfrac12\langle n_i|W|n_i\rangle-f\langle n_i|W|n_i\rangle ,
\end{equation}
where the arrow denotes RPA. Static screened exchange, $-\sum_jf_j\varphi_j(\mathbf r)W(\mathbf r,\mathbf r')\varphi_j(\mathbf r')$, has the expectation value $-f\langle n_i|W|n_i\rangle$ from its term $j=i$. The occupation-dependent part of the shift is therefore the screened self-exchange. The shift is $-\frac12\kappa^{\rm r}$ for a filled orbital and $+\frac12\kappa^{\rm r}$ for an empty one.

\paragraph{Where the result fails.} If the gap closes or the reference becomes unstable, the expansion loses its basis. The KIPZ variant adds a further self-interaction term, whose effect on the relaxation is not treated here. The local density approximation (LDA) can also violate assumption 3 for a diffuse empty orbital. Its exchange kernel varies as $\rho_\sigma^{-2/3}$. If $n_i\sim e^{-2qr}$ and $\rho_\sigma\sim e^{-2pr}$ far away, the integrand $n_i^2\rho_\sigma^{-2/3}$ varies as $e^{-4(q-p/3)r}$, and its integral diverges for $q<p/3$. The RPA average has no such term.

\section{Size of the neglected cubic term}

For an orbital filled in the reference, $x=f-1$. Add $\frac16\gamma x^3$ to the energy. Its value is $-\gamma/6$ at $f=0$ and zero at $f=1$, so it contributes to the deviation from linearity
\begin{equation}
-\frac{\gamma}{6}(1-f)+\frac{\gamma}{6}(1-f)^3=-\frac{\gamma}{6}f(1-f)(2-f),
\end{equation}
because $1-(1-f)^2=f(2-f)$. Equation \eqref{pi} becomes
\begin{equation}
\Pi(f)=\tfrac12f(1-f)\left[\kappa-\tfrac13\gamma(2-f)\right]. \label{cubic}
\end{equation}
The coefficient $\alpha_i$ then depends on $f$, unless the ratio $\gamma/\kappa$ is the same for the frozen and the relaxed energy.

\section{A water molecule}

The example uses LDA with Slater exchange and VWN correlation, the 6-31G basis, O--H distances of 0.96~\AA\ and an angle of $104.5^\circ$. The dielectric equation was solved as a linear system in the products $\varphi_a\varphi_j$ of both spins. Besides the highest occupied orbital (HOMO) and the lowest empty one (LUMO), a localized O--H orbital was made by projecting a hydrogen basis function on the occupied manifold and normalizing it. The largest weight of a canonical orbital in it is about 0.47.

\begin{center}
\begin{tabular}{llccc}
Orbital & Kernel & $\kappa^{\rm u}$ (eV) & $\kappa^{\rm r}$ (eV) & $\alpha$\\
HOMO & LDA & 18.38 & 12.76 & 0.694\\
HOMO & RPA & 20.78 & 15.22 & 0.732\\
O--H & LDA & 19.61 & 15.05 & 0.768\\
O--H & RPA & 22.68 & 17.95 & 0.792\\
LUMO & RPA & 9.78 & 9.32 & 0.953
\end{tabular}
\end{center}

For the HOMO, $12.76/18.38=0.694$ with the LDA kernel and $15.22/20.78=0.732$ in RPA. The exchange-correlation kernel lowers both curvatures by about 2.4 to 2.5~eV, which is a larger fraction of the smaller one, so the ratio falls. Mixing the kernels, with $W$ above and the full $f$ below, gives $15.22/18.38=0.828$, which is neither result. The LUMO is hardly screened: relaxation removes 0.46~eV of its curvature, against 5.56~eV for the HOMO in RPA. The 6-31G basis has no diffuse functions, so it makes this orbital too compact and its energy, $0.89$~eV, too high. The curvatures and coefficients in the table belong to this basis; diffuse functions change those of the HOMO as well.

The HOMO energy is $-6.26$~eV. The second-order screened shift gives
\begin{equation}
-6.26-\tfrac12(12.76)=-12.64\ {\rm eV}.
\end{equation}
Removing the whole electron, with the energy minimized over the occupied-empty rotations, costs 12.70~eV. The corrected level differs from minus this value by 0.05~eV, or 0.4\% of the removal energy. With $\alpha=1$ the level would be $-15.45$~eV, too deep by 2.76~eV.

The coefficient itself is less accurate. At $f=\frac12$, Eq.~\eqref{pi} gives $\Pi=\kappa/8$:
\begin{center}
\begin{tabular}{lcc}
 & Total energies & Second order\\
$\Pi^{\rm r}$ (eV) & 1.612 & 1.595\\
$\Pi^{\rm u}$ (eV) & 2.231 & 2.298\\
$\alpha$ & 0.723 & 0.694
\end{tabular}
\end{center}
Second order underestimates the relaxed deviation by 1\% and overestimates the frozen one by 3\%, each relative to the total-energy value. The errors have opposite signs and add in the ratio, which is 4\% too small. If the cubic term dominates the remainder, Eq.~\eqref{cubic} implies $\gamma<0$ for the relaxed and $\gamma>0$ for the frozen energy.

The good HOMO level above therefore tests $\kappa^{\rm r}$, not $\alpha$ alone: the shift $-\frac12\alpha\kappa^{\rm u}$ uses second order in both factors. A KI calculation that multiplies the second-order $\alpha$ by the unexpanded $\Pi^{\rm u}$ does not have this cancellation and will give a somewhat different level. All these numbers compare LDA energies with one another in a small basis; they do not measure the accuracy of LDA or of the basis against experiment.
